# The Deal–Grove law of thermal oxidation and its two limits, part 1

(Sections cited here and not found follow in the second part.)

## 1. A numerical fact

A silicon wafer carrying 2 nm of oxide is placed in dry oxygen at 1273 K and 760 Torr. With the rough parameters used in these notes, the model derived below gives an oxide of 55.7 nm after 1 h. After 10 h the thickness is 270 nm, and after 100 h it is 995 nm. The first tenfold increase in time multiplies the thickness by 4.8, the second by 3.7. Nothing about the furnace has changed, yet the growth is slower than proportional to time, and the shortfall itself changes with thickness.

The cause within the model is that the oxide grows at its inner face. Oxygen must cross all the oxide already present before it can react with silicon, so the product of the reaction obstructs its own supply. The task is to turn this remark into a law for the thickness $x(t)$.

## 2. Geometry and assumptions

The oxide is a flat layer of uniform thickness $x$, with gas on one side and silicon on the other. Let $y$ be the depth below the outer surface of the oxide. The surface is at $y=0$ and the silicon interface at $y=x$. Fluxes are counted positive towards the silicon and mean molecules per unit area and unit time.

The oxidant is molecular oxygen. It is assumed to dissolve in the oxide as whole molecules, to diffuse without reacting on the way, and to react at the interface. Temperature and gas pressure are held fixed.

New oxide forms at $y=x$. Since it takes more room than the silicon it replaces, the older oxide is pushed outward. We take that older oxide to move as a rigid layer and measure all fluxes relative to it. In this frame the outer surface is at rest, while the inner interface advances with velocity $dx/dt$. The outward motion of the layer then adds no term to the diffusion flux.

Four concentrations are needed:

- $C_G$ is the oxidant concentration in the bulk gas, and $C_S$ that in the gas next to the oxide.
- $C_0$ is the dissolved concentration just inside the outer surface, and $C_i$ that at the silicon interface.

A fifth, $C^*$, is the dissolved concentration that would be in equilibrium with the bulk gas. A different kind of quantity is $N$, the number of oxidant molecules built chemically into unit volume of oxide. One O$_2$ molecule is used for each SiO$_2$ unit, so $N$ equals the number density of these units. The example takes

$$C^*=5.0\times10^{16}\ \text{cm}^{-3},\qquad N=2.2\times10^{22}\ \text{cm}^{-3}.$$

Their ratio,

$$\varepsilon=\frac{C^*}{N}=2.273\times10^{-6},$$

is very small: the oxide holds far fewer dissolved molecules than built-in ones. We shall therefore treat the flux as steady at each instant, although the thickness changes slowly. This is an approximation, and the second half of the notes derives its leading error.

## 3. Flux through the gas film

If the oxygen is diluted with an inert gas, its removal slightly depletes it next to the wafer. Pure oxygen at uniform temperature and pressure, as in the example, has no such diffusion film; we keep the term for generality, and the numbers below show that even with a film its effect would be negligible. The transport across this film is described by a coefficient $h_G$, with the dimension of a velocity:

$$F=h_G\,(C_G-C_S).$$

The other two fluxes will involve concentrations in the oxide, so we convert this one to the same terms. Henry's law says that the dissolved concentration at equilibrium is proportional to the pressure of the oxidant. Call the constant of proportionality $H$. For an ideal gas the pressure is the concentration times $k_BT$, where $k_B$ is Boltzmann's constant and $T$ the temperature, taken to be the same across the film. Assuming equilibrium across the outer surface itself,

$$C_0=Hk_BT\,C_S,\qquad C^*=Hk_BT\,C_G.$$

The first relation refers to the gas at the surface, the second to the bulk gas. Solving each for its gas concentration and inserting the results in the flux gives

$$F=h_G\left(\frac{C^*}{Hk_BT}-\frac{C_0}{Hk_BT}\right)=h\,(C^*-C_0),\qquad h=\frac{h_G}{Hk_BT}.$$

Since $Hk_BT=C^*/C_G$, the new coefficient is

$$h=h_G\,\frac{C_G}{C^*}.$$

The gas density at the stated temperature and pressure is $5.765\times10^{18}$ cm$^{-3}$. With the rough value $h_G=3.0$ cm/s,

$$h=3.0\times\frac{5.765\times10^{18}}{5.0\times10^{16}}\ \text{cm/s}=346\ \text{cm/s}=3.46\times10^{9}\ \text{nm/s}.$$

The factor $C_G/C^*$ is large because oxygen is much more dilute in the oxide than in the gas. A small difference in dissolved concentration therefore corresponds to a substantial difference in the gas.

The assumption of whole molecules matters here. If each molecule split into two independent parts on dissolving, equilibrium would fix the square of the concentration of the parts in terms of pressure. That concentration would vary as the square root of the pressure, and the linear relation used above would fail.

## 4. Flux through the oxide

Fick's law gives the flux inside the oxide as

$$F=-D\,\frac{dc}{dy},$$

where $c(y)$ is the dissolved concentration and $D$ the diffusivity. The minus sign says that molecules move from high concentration to low.

In a steady state nothing accumulates between any two depths. No molecules are consumed there either, so the same flux passes every depth. With $F$ and $D$ independent of $y$, the slope $dc/dy$ is constant and the profile is a straight line from $C_0$ to $C_i$:

$$\frac{dc}{dy}=\frac{C_i-C_0}{x},\qquad F=\frac{D}{x}\,(C_0-C_i).$$

The ratio $D/x$ plays the same part as $h$ did in the film, but it falls as the oxide thickens.

## 5. Flux consumed at the interface

The reaction is taken to be of first order, meaning that its rate is proportional to the concentration of oxidant at the interface:

$$F=k\,C_i.$$

The constant $k$ has the dimension of a velocity. In this model it represents the effect of the silicon surface on the reaction, including that of crystal orientation and doping.

## 6. Eliminating the unknown concentrations

In the steady state the three fluxes are equal. Each relation can be solved for a drop in concentration:

$$C^*-C_0=\frac{F}{h},\qquad C_0-C_i=\frac{Fx}{D},\qquad C_i=\frac{F}{k}.$$

When these are added, $C_0$ and $C_i$ cancel on the left:

$$C^*=F\left(\frac1h+\frac xD+\frac1k\right).$$

Hence

$$F=\frac{C^*}{\dfrac1k+\dfrac1h+\dfrac xD}.\tag{1}$$

This has the form of a current through three resistances in series. The total drop is $C^*$, and the resistances are $1/h$ for the gas film, $x/D$ for the oxide and $1/k$ for the reaction. The oxide resistance alone depends on thickness.

The interface concentration follows from $C_i=F/k$. Dividing equation (1) by $kC^*$ and multiplying $k$ into the bracket gives

$$\frac{C_i}{C^*}=\frac{1}{1+\dfrac kh+\dfrac{kx}{D}}.\tag{2}$$

This ratio is also the share of the total resistance that belongs to the reaction, since that share is $(1/k)$ divided by the sum in equation (1).

The example takes $D=7.0\times10^5$ nm$^2$/s and $k=9.0\times10^3$ nm/s. Then $k/h=2.6\times10^{-6}$, so the gas film contributes a negligible resistance. At $x=55.7$ nm the other two are

$$\frac1k=1.11\times10^{-4}\ \text{s/nm},\qquad \frac xD=\frac{55.7}{7.0\times10^5}=7.96\times10^{-5}\ \text{s/nm}.$$

The reaction has a share of $1.11/(1.11+0.796)=0.58$, which is also $C_i/C^*$ at that thickness. Neither process can be ignored for this oxide.

## 7. From flux to growth rate

In a short time $dt$ an amount $F\,dt$ of oxidant reacts on unit area. The new oxide has thickness $dx$ and contains $N\,dx$ built-in oxidant molecules. These amounts are equal, so

$$N\,\frac{dx}{dt}=F.\tag{3}$$

We have neglected the dissolved molecules left in the new layer. At most about $C^*dx$ of them are needed, compared with $N\,dx$ built in, so the omission is of relative order $\varepsilon$.

The oxide thickness should be distinguished from the depth of silicon used up. Each SiO$_2$ unit contains one silicon atom. If $N_{\rm Si}$ is the number density of atoms in silicon, conservation of silicon gives

$$N_{\rm Si}\,dx_{\rm Si}=N\,dx,\qquad \frac{dx_{\rm Si}}{dx}=\frac{N}{N_{\rm Si}}.$$

With $N_{\rm Si}=5.0\times10^{22}$ cm$^{-3}$ the ratio is 0.44. During the first hour $55.71-2.00=53.71$ nm of oxide is added, and $0.44\times53.71=23.6$ nm of silicon disappears. The initial 2 nm is left out because its silicon was consumed earlier.

## 8. The differential equation and its integral

Insert equation (1) in equation (3):

$$\frac{dx}{dt}=\frac{C^*/N}{\dfrac1k+\dfrac1h+\dfrac xD}.$$

Multiply both sides by the denominator and then by $2D$:

$$\left[2D\left(\frac1k+\frac1h\right)+2x\right]\frac{dx}{dt}=\frac{2DC^*}{N}.$$

The factor 2 is chosen so that $2x\,dx/dt$ is the derivative of $x^2$ with coefficient one. Define

$$A=2D\left(\frac1k+\frac1h\right),\qquad B=\frac{2DC^*}{N}.\tag{4}$$

Here $A$ is a length, and $B$ is a length squared per time. The equation becomes

$$(2x+A)\,\frac{dx}{dt}=B.\tag{5}$$

Let the thickness be $x_i$ at $t=0$. Since $A$ and $B$ are constant, integration from the start to time $t$ gives

$$\int_{x_i}^{x}(2x'+A)\,dx'=\int_0^t B\,dt',$$

$$x^2+Ax-x_i^2-Ax_i=Bt.$$

Move the initial terms to the right and collect them in a time $\tau$:

$$\boxed{x^2+Ax=B(t+\tau)},\qquad \tau=\frac{x_i^2+Ax_i}{B}.\tag{6}$$

This is the Deal–Grove law. The time $\tau$ is what the same law would need to grow $x_i$ from bare silicon under the present conditions. It need not be the actual age of the initial oxide, which may have formed at another temperature or by another process.

The derivation used constant $D$, $k$, $h$ and $C^*$. If the furnace temperature changes during the run, equation (5) can still be integrated with time-dependent coefficients, within the steady-flux approximation, but equation (6) no longer follows from a single pair $A$, $B$.

## 9. Solving for the thickness

Write $s=t+\tau$. Equation (6) is then the quadratic equation $x^2+Ax-Bs=0$, with roots

$$x=\frac{-A\pm\sqrt{A^2+4Bs}}{2}.$$

For positive $s$ the square root exceeds $A$. The upper sign therefore gives a positive thickness and the lower sign a negative one, which is discarded. Taking $A$ out of the root,

$$x=\frac A2\left[\sqrt{1+\frac{4Bs}{A^2}}-1\right].\tag{7}$$

## 10. The example in numbers

Since $1/h$ is negligible beside $1/k$,

$$A=\frac{2\times7.0\times10^5}{9.0\times10^3}\ \text{nm}=155.56\ \text{nm}.$$

For $B$ we change from seconds to hours:

$$B=2\times7.0\times10^5\times2.273\times10^{-6}\times3600\ \text{nm}^2/\text{h}=11455\ \text{nm}^2/\text{h},$$

or $0.0115\ \mu\text{m}^2/\text{h}$. The initial oxide gives

$$\tau=\frac{2.0^2+155.56\times2.0}{11455}\ \text{h}=0.0275\ \text{h}.$$

After 1 h we have $s=1.0275$ h and

$$\frac{4Bs}{A^2}=\frac{4\times11455\times1.0275}{155.56^2}=1.946,$$

$$x=77.78\,(\sqrt{2.946}-1)\ \text{nm}=55.7\ \text{nm}.$$

The results at four times are:

| $t$ (h) | $x$ (nm) | $C_i/C^*$ |
|---:|---:|---:|
| 0.1 | 8.88 | 0.898 |
| 1 | 55.71 | 0.583 |
| 10 | 269.9 | 0.224 |
| 100 | 995.5 | 0.072 |

The last column accounts for the opening fact. Since $F=kC_i$, equation (3) makes the growth rate proportional to $C_i$, and by equation (2) $C_i$ falls as the oxide thickens. At 0.1 h the interface still sees 90 % of $C^*$; at 100 h it sees 7 %.

As a test of the algebra, the three flux equations were solved numerically as a linear system at each thickness, and equation (3) was integrated in time. At the four times in the table the thickness agreed with equation (7) to a relative error of at most $2.3\times10^{-11}$. Because the gas film is negligible in the example, the comparison was repeated with $h=2k$ and the other inputs unchanged; the agreement was then within one part in $10^6$. These tests confirm the elimination and integration. They don't test the steady profile, which both calculations share.

# Second half: limits, the moving interface and real oxides

## 11. Symbols and results carried over

The oxide thickness is $x$, its initial value $x_i$, and the time $t$. The oxidant has diffusivity $D$, interface rate constant $k$ and gas-film coefficient $h$. Its equilibrium dissolved concentration is $C^*$, and $N$ is the number of oxidant molecules built into unit volume of oxide. With $\varepsilon=C^*/N$ and $s=t+\tau$, the first half gave

$$x^2+Ax=Bs,\qquad A=2D\left(\frac1k+\frac1h\right),\qquad B=2D\varepsilon,$$

where $\tau=(x_i^2+Ax_i)/B$. Equivalently, $(2x+A)\,dx/dt=B$. The interface concentration $C_i$ satisfies $N\,dx/dt=kC_i$. The example has $A=155.56$ nm, $B=11455$ nm$^2$/h and $x_i=2$ nm.

Equating the three steady fluxes has given the Deal–Grove law for the oxide thickness, and in the example it shows growth slowing as the thickening oxide lowers the oxidant concentration at the interface. What remains is to find the law's thin and thick limits, derive the leading error of the steady-flux approximation, and set the example beside real oxidation.
